# Distributed Multipole Settings: Sites, Rank and Diffuse Functions: a numerical check

```python
"""Distributed multipole analysis (DMA) of Gaussian-basis RHF densities.

Result under test: each product of two primitive Gaussians has finitely many
multipoles about its centre P. Moving them to the nearest site S preserves the
total moments, and gives a series that converges for |r-S| > max|P-S|.
The allocation jumps when P crosses a midpoint, so that site charges can jump
although the density hardly changes. Adding diffuse functions to a basis also
shifts the charges without any such crossing, mainly because the density is
then divided differently into products.

Symbols: Q[l,m] = integral of charge density times R_lm (Racah-normalized
complex solid harmonic); centres = product centres and nuclei; sites = atoms.
Hartree atomic units throughout; electrons carry negative charge.
"""
from math import comb, gamma, isqrt, pi, sqrt
import numpy as np
from pyscf import gto, scf
from scipy.constants import physical_constants
from scipy.spatial.transform import Rotation
from scipy.special import eval_legendre

ANGSTROM = physical_constants["Bohr radius"][0] * 1e10
KMAX = 4  # highest product rank: d function times d function


def idx(l, m):
    return l * l + l + m


def solid_harmonics(v, lmax):
    """R_lm at the points v, by recursion in l and m."""
    x, y, z = v.T
    r2 = x * x + y * y + z * z
    R = np.zeros(((lmax + 1) ** 2, len(v)), complex)
    R[0] = 1
    for m in range(lmax + 1):
        if m:
            R[idx(m, m)] = (-sqrt((2 * m - 1) / (2 * m)) * (x + 1j * y)
                            * R[idx(m - 1, m - 1)])
        for l in range(m, lmax):
            low = sqrt(l * l - m * m) * R[idx(l - 1, m)] if l > m else 0
            R[idx(l + 1, m)] = (((2 * l + 1) * z * R[idx(l, m)] - r2 * low)
                                / sqrt((l + 1) ** 2 - m * m))
        if m:
            for l in range(m, lmax + 1):
                R[idx(l, -m)] = (-1) ** m * R[idx(l, m)].conj()
    return R


def angular(l, v):
    """Normalized real harmonics times r^l in the orbital order of pyscf."""
    x, y, z = v.T
    if l == 0:
        return np.full((1, len(v)), sqrt(1 / (4 * pi)))
    if l == 1:
        return sqrt(3 / (4 * pi)) * np.array([x, y, z])
    assert l == 2
    c = sqrt(15 / (4 * pi))
    return np.array([c * x * y, c * y * z,
                     sqrt(5 / (16 * pi)) * (2 * z * z - x * x - y * y),
                     c * x * z, c / 2 * (x * x - y * y)])


def run_rhf(atoms, basis):
    mol = gto.M(atom=atoms, basis=basis, unit="Bohr", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.conv_tol_grad = 1e-6
    mf.max_cycle = 100
    energy = mf.kernel()
    assert mf.converged
    return mol, mf.make_rdm1(), energy


def product_multipoles(mol, dm):
    """Centres and multipoles of all primitive products and of the nuclei."""
    shells, rows = [], []
    loc = mol.ao_loc_nr()
    for ib in range(mol.nbas):
        l = mol.bas_angular(ib)
        n = 2 * l + 1
        coeff = mol.bas_ctr_coeff(ib)
        for ip, a in enumerate(mol.bas_exp(ib)):
            block = np.zeros((n, mol.nao))
            for ic in range(coeff.shape[1]):
                start = loc[ib] + ic * n
                block[:, start:start + n] = coeff[ip, ic] * np.eye(n)
            norm = sqrt(2 * (2 * a) ** (l + 1.5) / gamma(l + 1.5))
            shells.append((l, a, mol.bas_coord(ib), norm))
            rows.append(block)
    T = np.vstack(rows)
    D = T @ dm @ T.T
    start = np.cumsum([0] + [2 * s[0] + 1 for s in shells])
    t, w = np.polynomial.hermite.hermgauss(5)
    grid = np.array(np.meshgrid(t, t, t, indexing="ij")).reshape(3, -1).T
    weight = np.einsum("i,j,k->ijk", w, w, w).ravel()
    Rgrid = solid_harmonics(grid, KMAX)
    rank = np.array([l for l in range(KMAX + 1) for _ in range(2 * l + 1)])
    centres, Q, forbidden = [], [], 0.0
    for i, (la, a, A, na) in enumerate(shells):
        for j in range(i + 1):
            lb, b, B, nb = shells[j]
            p = a + b
            P = (a * A + b * B) / p
            pts = grid / sqrt(p)
            f = angular(la, pts + P - A)
            g = angular(lb, pts + P - B)
            d = D[start[i]:start[i + 1], start[j]:start[j + 1]]
            scale = na * nb * np.exp(-a * b / p * np.sum((A - B) ** 2)) / p**1.5
            charge = -(1 if i == j else 2) * scale * weight * ((d.T @ f) * g).sum(0)
            q = (Rgrid @ charge) / p ** (rank / 2)
            high = rank > la + lb
            if high.any():
                forbidden = max(forbidden, abs(q[high]).max())
                q[high] = 0
            centres.append(P)
            Q.append(q)
    for R, Z in zip(mol.atom_coords(), mol.atom_charges()):
        q = np.zeros((KMAX + 1) ** 2, complex)
        q[0] = Z
        centres.append(R)
        Q.append(q)
    assert forbidden < 1e-9  # ranks above la+lb vanish
    return np.array(centres), np.array(Q)


def move(Q, d, lmax):
    """Sum of multipoles Q moved by d = old centre - new centre."""
    kmax = isqrt(Q.shape[1]) - 1
    R = solid_harmonics(d, lmax)
    out = np.zeros((lmax + 1) ** 2, complex)
    for l in range(lmax + 1):
        for m in range(-l, l + 1):
            for k in range(min(l, kmax) + 1):
                for q in range(-k, k + 1):
                    if abs(m - q) <= l - k:
                        c = sqrt(comb(l + m, k + q) * comb(l - m, k - q))
                        out[idx(l, m)] += c * (Q[:, idx(k, q)]
                                               @ R[idx(l - k, m - q)])
    return out


def nearest_shares(centres, sites):
    dist = np.linalg.norm(centres[:, None] - sites[None], axis=2)
    tied = dist < dist.min(axis=1)[:, None] + 1e-8
    return tied / tied.sum(axis=1)[:, None]


def distribute(centres, Q, sites, lmax):
    share = nearest_shares(centres, sites)
    result = []
    for s, S in enumerate(sites):
        use = share[:, s] > 0
        result.append(move(Q[use] * share[use, s][:, None],
                           centres[use] - S, lmax))
    return np.array(result)


def multipole_potential(point, centres, Q):
    lmax = isqrt(Q.shape[1]) - 1
    v = point - centres
    r = np.linalg.norm(v, axis=1)
    R = solid_harmonics(v, lmax)
    return sum((Q[:, idx(l, m)] * R[idx(l, m)].conj() / r ** (2 * l + 1)).sum()
               for l in range(lmax + 1) for m in range(-l, l + 1)).real


def integral_potential(mol, dm, point):
    """Potential of the full density from analytic one-electron integrals."""
    with mol.with_rinv_origin(point):
        electronic = -np.sum(dm * mol.intor("int1e_rinv"))
    r = np.linalg.norm(mol.atom_coords() - point, axis=1)
    return electronic + np.sum(mol.atom_charges() / r)


def integral_dipole(mol, dm):
    return (mol.atom_charges() @ mol.atom_coords()
            - np.einsum("xij,ji->x", mol.intor("int1e_r"), dm))


# ---- Water in a general orientation: the full algorithm with all m ----
OH, ANGLE = 1.8, 105.0
half = np.radians(ANGLE / 2)
xyz = np.array([[0, 0, 0], [OH * np.sin(half), 0, OH * np.cos(half)],
                [-OH * np.sin(half), 0, OH * np.cos(half)]])
xyz = Rotation.from_euler("xyz", [0.4, 0.7, 1.1]).apply(xyz)
mol, dm, _ = run_rhf(list(zip("OHH", xyz.tolist())), "cc-pvdz")
centres, Q = product_multipoles(mol, dm)
sites = mol.atom_coords()
water = distribute(centres, Q, sites, 8)
total = move(water, sites, 2)
mu = integral_dipole(mol, dm)
mu_dma = np.array([-sqrt(2) * total[idx(1, 1)].real,
                   -sqrt(2) * total[idx(1, 1)].imag, total[idx(1, 0)].real])
second = (np.einsum("a,ai,aj->ij", mol.atom_charges(), sites, sites)
          - np.einsum("xij,ji->x", mol.intor("int1e_rr"), dm).reshape(3, 3))
q20 = (3 * second[2, 2] - np.trace(second)) / 2
q21 = -sqrt(1.5) * (second[0, 2] + 1j * second[1, 2])
q22 = sqrt(3 / 8) * (second[0, 0] - second[1, 1] + 2j * second[0, 1])
assert abs(total[0]) < 1e-8
assert np.allclose(mu_dma, mu, atol=1e-7)
assert np.allclose([total[idx(2, m)] for m in (0, 1, 2)], [q20, q21, q22],
                   atol=1e-7)
assert abs(water[1, 0] - water[2, 0]) < 1e-5  # equivalent hydrogens
point = 10 * np.array([2.0, -1.0, 2.0]) / 3
v_int = integral_potential(mol, dm, point)
v_dma = multipole_potential(point, sites, water)
assert abs(v_int - v_dma) < 1e-6
print("WATER, RHF/cc-pVDZ")
print(f"O-H length {OH:.2f} a0, angle {ANGLE:.1f} deg")
print(f"DMA charge O {water[0, 0].real:.4f} e, H {water[1, 0].real:.4f} e")
site_mu = [np.linalg.norm(w[1:4]) for w in water]
print(f"site dipole O {site_mu[0]:.4f}, H {site_mu[1]:.4f} e a0")
print(f"total dipole: DMA {np.linalg.norm(mu_dma):.6f} e a0")
print(f"total dipole: integrals {np.linalg.norm(mu):.6f} e a0")
print(f"potential at 10 a0: integrals {v_int:.8f} Eh/e")
print(f"potential at 10 a0: DMA rank 8 {v_dma:.8f} Eh/e")

# ---- Linear HCCCN: convergence radii ----
LMAX = 60
bonds = [2.0, 2.3, 2.6, 2.2]
site_z = np.concatenate([[0], np.cumsum(bonds)])
mol, dm, _ = run_rhf([(s, (0, 0, z)) for s, z in zip("HCCCN", site_z)],
                     "cc-pvdz")
centres, Q = product_multipoles(mol, dm)
sites = mol.atom_coords()
source_z = centres[:, 2]
axial = np.array([Q[:, idx(k, 0)].real for k in range(KMAX + 1)])


def axial_multipoles(positions, share):
    out = np.zeros((len(positions), LMAX + 1))
    for s, S in enumerate(positions):
        d = source_z - S
        for l in range(LMAX + 1):
            for k in range(min(l, KMAX) + 1):
                out[s, l] += comb(l, k) * np.sum(share[:, s] * axial[k]
                                                 * d ** (l - k))
    return out


def rank_errors(x, z, positions, moments):
    """Error of the series, cut at each rank, against unmoved multipoles."""
    ranks = np.arange(LMAX + 1)
    terms = np.zeros(LMAX + 1)
    for S, q in zip(positions, moments):
        r = np.hypot(x, z - S)
        terms += q * eval_legendre(ranks, (z - S) / r) / r ** (ranks + 1.0)
    exact_sum = multipole_potential(np.array([x, 0, z]), centres, Q)
    return abs(np.cumsum(terms) - exact_sum)


share = nearest_shares(centres, sites)
dma = axial_multipoles(site_z, share)
middle = site_z[-1] / 2
single = axial_multipoles([middle], np.ones((len(centres), 1)))
general = distribute(centres, Q, sites, 4)
assert np.allclose(dma[:, :5], [[g[idx(l, 0)].real for l in range(5)]
                                for g in general], atol=1e-8)
radius_dma = abs(source_z[:, None] - site_z)[share > 0].max()
radius_one = abs(source_z - middle).max()
assert abs(radius_dma - max(bonds) / 2) < 1e-8
assert abs(radius_one - middle) < 1e-8

side = 4.0
err_dma = rank_errors(side, middle, site_z, dma)
err_one = rank_errors(side, middle, [middle], single)
assert err_dma[60] < 1e-10 and err_one[60] > 10 * err_one[10]
assert err_dma[4] < err_one[4]
carbon = site_z[2]
dma_in = rank_errors(0.8 * radius_dma, carbon, site_z, dma)
dma_out = rank_errors(1.5 * radius_dma, carbon, site_z, dma)
one_out = rank_errors(1.5 * radius_one, middle, [middle], single)
assert dma_in[60] > 100 * dma_in[10]
assert dma_out[60] < 1e-3 * dma_out[10]
assert one_out[60] < 1e-3 * one_out[10]
near, far = np.array([side, 0, middle]), np.array([12.0, 0, middle])
v_near = integral_potential(mol, dm, near)
penetration = v_near - multipole_potential(near, centres, Q)
assert abs(integral_potential(mol, dm, far)
           - multipole_potential(far, centres, Q)) < 1e-7
print("HCCCN, RHF/cc-pVDZ")
print("bond lengths", *[f"{b:.1f}" for b in bonds], "a0")
print("DMA charges H C C C N:", *[f"{q:.3f}" for q in dma[:, 0]], "e")
print(f"DMA radius {radius_dma:.3f} a0 = {radius_dma * ANGSTROM:.3f} angstrom")
print(f"one-centre radius {radius_one:.3f} a0 = "
      f"{radius_one * ANGSTROM:.3f} angstrom")
print(f"side point: {side:.1f} a0 from axis, z = {middle:.2f} a0")
print(f"potential there, integrals {v_near:.6f} Eh/e")
print(f"penetration part there {penetration:.2e} Eh/e")
print("rank, DMA error, one-centre error at side point (Eh/e)")
for L in (0, 2, 4, 6, 10, 20, 40, 60):
    print(f"{L:3d}  {err_dma[L]:.2e}  {err_one[L]:.2e}")
print("errors at ranks 10 and 60 (Eh/e), distance in radii")
print(f"DMA at 0.8 (above third atom): {dma_in[10]:.2e} {dma_in[60]:.2e}")
print(f"DMA at 1.5 (above third atom): {dma_out[10]:.2e} {dma_out[60]:.2e}")
print(f"one-centre at 1.5: {one_out[10]:.2e} {one_out[60]:.2e}")

# ---- CO: instability with diffuse functions ----
RCO = 2.1
CO = [("C", (0, 0, 0)), ("O", (0, 0, RCO))]


def midplane_carbon_charge(mol, dm):
    """Carbon charge if space is cut at the midplane (spheroidal quadrature)."""
    def unit_rule(n):
        t, w = np.polynomial.legendre.leggauss(n)
        return (t + 1) / 2, w / 2
    u, wu = unit_rule(90)
    v, wv = unit_rule(60)
    u, v = np.meshgrid(u, v, indexing="ij")
    w = np.outer(wu, wv) * 2 * v * (2 * u - u * u) / (1 - u) ** 2
    xi, eta = 1 + u * u / (1 - u), 1 - v * v
    rho = RCO / 2 * np.sqrt((xi**2 - 1) * (1 - eta**2))
    w = w * 2 * pi * (RCO / 2) ** 3 * (xi**2 - eta**2)
    electrons = []
    for sign in (-1, 1):
        z = RCO / 2 * (1 + sign * xi * eta)
        pts = np.array([rho.ravel(), np.zeros(rho.size), z.ravel()]).T
        ao = mol.eval_gto("GTOval_sph", np.ascontiguousarray(pts))
        electrons.append(w.ravel() @ ((ao @ dm) * ao).sum(axis=1))
    assert abs(sum(electrons) - mol.nelectron) < 1e-4
    return 6 - electrons[0]


def extra_diffuse_layer(basis):
    """Add the next even-tempered function for each angular momentum."""
    out = list(basis)
    for l in sorted({shell[0] for shell in basis}):
        e = sorted({row[0] for shell in basis if shell[0] == l
                    for row in shell[1:]})
        out.append([l, [e[0] ** 2 / e[1], 1.0]])
    return out


def load(name):
    return {s: gto.basis.load(name, s) for s in "CO"}


augmented = load("aug-cc-pvdz")
bases = {"cc-pVDZ": load("cc-pvdz"), "aug-cc-pVDZ": augmented,
         "aug + extra layer": {s: extra_diffuse_layer(b)
                               for s, b in augmented.items()}}
print(f"CO, RHF, bond length {RCO:.2f} a0, C at z = 0, O at z > 0")
print("per basis: C charge by DMA, by midplane (e);")
print("  total dipole, its part from DMA charges (e a0);")
print("  potential 8 a0 beyond O: integrals, DMA rank 4 (Eh/e)")
charges, cuts = [], []
for name, basis in bases.items():
    mol, dm, _ = run_rhf(CO, basis)
    centres, Q = product_multipoles(mol, dm)
    sites = mol.atom_coords()
    q = distribute(centres, Q, sites, 4)
    dipole = integral_dipole(mol, dm)[2]
    charge_part = q[1, 0].real * RCO
    assert abs(charge_part + q[:, idx(1, 0)].real.sum() - dipole) < 1e-6
    charges.append(q[0, 0].real)
    cuts.append(midplane_carbon_charge(mol, dm))
    point = np.array([0, 0, RCO + 8.0])
    print(f"{name}: {charges[-1]:.4f}, {cuts[-1]:.4f};")
    print(f"  {dipole:.4f}, {charge_part:.4f}; "
          f"{integral_potential(mol, dm, point):.6f}, "
          f"{multipole_potential(point, sites, q):.6f}")
spread_dma, spread_cut = np.ptp(charges), np.ptp(cuts)
assert spread_dma > 3 * spread_cut
print(f"charge spread: DMA {spread_dma:.4f} e, midplane {spread_cut:.4f} e")

# ---- CO: two equal diffuse exponents made to cross ----
EXPONENT, STEP = 0.1, 1e-5
crossing = []
for sign in (-1, 1):
    basis = load("cc-pvdz")
    for s, e in (("C", EXPONENT * (1 + sign * STEP)), ("O", EXPONENT)):
        basis[s] = list(basis[s]) + [[0, [e, 1.0]], [1, [e, 1.0]]]
    mol, dm, energy = run_rhf(CO, basis)
    centres, Q = product_multipoles(mol, dm)
    q = distribute(centres, Q, mol.atom_coords(), 0)
    loc = mol.ao_loc_nr()
    added = [[], []]
    for ib in range(mol.nbas):
        e = mol.bas_exp(ib)
        if len(e) == 1 and abs(e[0] - EXPONENT) < 1e-4:
            added[mol.bas_atom(ib)] += range(loc[ib], loc[ib + 1])
    assert len(added[0]) == len(added[1]) == 4
    pair = np.ix_(*added)
    population = 2 * np.sum(dm[pair] * mol.intor("int1e_ovlp")[pair])
    crossing.append((q[0, 0].real, population,
                     integral_dipole(mol, dm)[2], energy))
below, above = crossing
jump = above[0] - below[0]
population = (above[1] + below[1]) / 2
assert abs(jump) > 1e-3
assert abs(jump + population) < 1e-4
assert abs(above[2] - below[2]) < 0.01 * abs(jump)
print(f"added s and p exponent {EXPONENT:.2f} a0^-2, C changed by "
      f"-/+ {STEP:.0e} (relative)")
print(f"C charge below {below[0]:.5f} e, above {above[0]:.5f} e")
print(f"jump {jump:.5f} e, pair population {population:.5f} electrons")
print(f"dipole change {above[2] - below[2]:.1e} e a0")
print(f"energy change {above[3] - below[3]:.1e} Eh")
print("ALL CHECKS PASSED")
```

Running it gives:

```
WATER, RHF/cc-pVDZ
O-H length 1.80 a0, angle 105.0 deg
DMA charge O -0.2982 e, H 0.1491 e
site dipole O 0.3207, H 0.1606 e a0
total dipole: DMA 0.804320 e a0
total dipole: integrals 0.804320 e a0
potential at 10 a0: integrals 0.00606343 Eh/e
potential at 10 a0: DMA rank 8 0.00606343 Eh/e
HCCCN, RHF/cc-pVDZ
bond lengths 2.0 2.3 2.6 2.2 a0
DMA charges H C C C N: 0.097 -0.078 0.133 0.501 -0.653 e
DMA radius 1.300 a0 = 0.688 angstrom
one-centre radius 4.550 a0 = 2.408 angstrom
side point: 4.0 a0 from axis, z = 4.55 a0
potential there, integrals 0.004119 Eh/e
penetration part there 1.49e-03 Eh/e
rank, DMA error, one-centre error at side point (Eh/e)
  0  3.04e-02  2.63e-03
  2  4.10e-03  4.74e-03
  4  2.91e-04  1.29e-02
  6  2.45e-06  2.99e-02
 10  8.39e-07  1.22e-01
 20  4.92e-11  1.36e+00
 40  7.91e-16  4.65e+01
 60  7.91e-16  1.04e+03
errors at ranks 10 and 60 (Eh/e), distance in radii
DMA at 0.8 (above third atom): 8.78e+00 9.14e+06
DMA at 1.5 (above third atom): 4.81e-03 1.08e-10
one-centre at 1.5: 2.04e-04 4.01e-12
CO, RHF, bond length 2.10 a0, C at z = 0, O at z > 0
per basis: C charge by DMA, by midplane (e);
  total dipole, its part from DMA charges (e a0);
  potential 8 a0 beyond O: integrals, DMA rank 4 (Eh/e)
cc-pVDZ: 0.2527, 0.2514;
  -0.0595, -0.5306; -0.002505, -0.002501
aug-cc-pVDZ: 0.3799, 0.2597;
  -0.0695, -0.7978; -0.002619, -0.002616
aug + extra layer: 0.4057, 0.2603;
  -0.0659, -0.8520; -0.002523, -0.002526
charge spread: DMA 0.1530 e, midplane 0.0089 e
added s and p exponent 0.10 a0^-2, C changed by -/+ 1e-05 (relative)
C charge below 0.30879 e, above 0.32262 e
jump 0.01383 e, pair population -0.01383 electrons
dipole change 2.0e-07 e a0
energy change 1.2e-08 Eh
ALL CHECKS PASSED
```
